# Relative variance of trajectory splitting for the deep tail of an implant: test program

```python
"""
Result under test: relative variance of a trajectory-splitting estimator,
    Var(P_hat) / P^2 = m (1 - p) / (N p),
for N independent starting ions, m depth levels, crossing probability p at
every level whatever the ion's state, and R = 1/p copies after each crossing.
P = p^m is the chance of reaching the last level; P_hat = hits / (N R^(m-1)).
The last crossing is counted without further copying.
Also tested: the changes when R differs from 1/p, when 1/p is not an integer,
and when the crossing probability depends on depth or on the ion's state.
'One-tree' values are N times the relative variance.
Example: channelled tail of an indium implant in silicon (rough parameters).
"""
import numpy as np
from numpy.polynomial import polynomial as poly
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def hit_distribution(cross, mix, start, copies):
    """Exact distribution of final hits from one starting ion.

    cross[k, s]: chance of crossing the next level from level k in state s
    mix[s, t]:   chance that a crossing ion changes from state s to state t
    start[s]:    chance of starting in state s
    copies:      {number of copies: probability of that number}
    """
    levels, states = cross.shape
    after = [np.array([0.0, 1.0])] * states
    for k in reversed(range(levels)):
        before = []
        for s in range(states):
            total = np.array([1.0 - cross[k, s]])
            for t in range(states):
                total = poly.polyadd(total, cross[k, s] * mix[s, t] * after[t])
            before.append(total)
        if k > 0:
            after = []
            for single in before:
                total = np.array([0.0])
                for number, chance in copies.items():
                    total = poly.polyadd(total, chance * poly.polypow(single, number))
                after.append(total)
    total = np.array([0.0])
    for s in range(states):
        total = poly.polyadd(total, start[s] * before[s])
    return total


def mean_and_relative_variance(distribution):
    hits = np.arange(distribution.size)
    mean = np.sum(hits * distribution)
    return mean, np.sum((hits - mean) ** 2 * distribution) / mean ** 2


def one_state(cross, copies):
    """Exact mean and relative variance when p depends on depth at most."""
    cross = np.asarray(cross, dtype=float).reshape(-1, 1)
    return mean_and_relative_variance(
        hit_distribution(cross, np.eye(1), np.ones(1), copies))


def close(a, b, tolerance=1e-8):
    return abs(a - b) <= tolerance * max(abs(a), abs(b))


# --- main law against the exact distribution -------------------------------
for R_test, m_test in [(2, 1), (2, 8), (3, 5), (4, 6), (10, 3)]:
    p_test = 1 / R_test
    mean, variance = one_state([p_test] * m_test, {R_test: 1.0})
    assert close(mean / R_test ** (m_test - 1), p_test ** m_test)
    assert close(variance, m_test * (1 - p_test) / p_test)

# --- non-integer 1/p with random rounding ----------------------------------
p_round, m_round = 0.4, 4
floor_copies = int(1 / p_round)
fraction = 1 / p_round - floor_copies
_, round_exact = one_state([p_round] * m_round,
                           {floor_copies: 1 - fraction, floor_copies + 1: fraction})
round_base = m_round * (1 - p_round) / p_round
round_extra = (m_round - 1) * p_round * fraction * (1 - fraction)
assert close(round_exact, round_base + round_extra)

# --- general state-dependent law, with states that change on the way -------
rng = np.random.default_rng(12345)
cross_random = rng.uniform(0.1, 0.8, (4, 3))
mix_random = rng.uniform(0.1, 1.0, (3, 3))
mix_random /= mix_random.sum(axis=1, keepdims=True)
start_random = np.array([0.2, 0.5, 0.3])
R_random = 3
_, general_exact = mean_and_relative_variance(
    hit_distribution(cross_random, mix_random, start_random, {R_random: 1.0}))
reach = [np.ones(3)]
for k in reversed(range(4)):
    reach.insert(0, cross_random[k] * (mix_random @ reach[0]))
arrive = [start_random]
for k in range(4):
    arrive.append((arrive[-1] * cross_random[k]) @ mix_random)
P_random = start_random @ reach[0]
q = [P_random ** 2] + [arrive[k] @ reach[k] ** 2 for k in range(1, 5)]
general_formula = sum((q[k + 1] - q[k]) / R_random ** k for k in range(4)) / P_random ** 2
assert close(general_exact, general_formula)

# --- worked example --------------------------------------------------------
R, m, N = 4, 6, 10000
decay_nm = 40.0
p = 1 / R
P = p ** m
spacing_nm = decay_nm * np.log(R)
levels_nm = spacing_nm * np.arange(m + 1)
tree_variance = m * (1 - p) / p
relative_variance = tree_variance / N
example_distribution = hit_distribution(np.full((m, 1), p), np.eye(1), np.ones(1), {R: 1.0})
empty_tree = example_distribution[0]
example_exact = mean_and_relative_variance(example_distribution)[1]
assert close(example_exact, tree_variance)

# --- simulated flights: dependence on N and cost ---------------------------
runs, ions_per_run = 4000, 100
trees = runs * ions_per_run
owner = np.arange(trees)
attempts = 0
for k in range(m):
    attempts += owner.size
    end_depth = levels_nm[k] + rng.exponential(decay_nm, owner.size)
    owner = owner[end_depth > levels_nm[k + 1]]
    if k < m - 1:
        owner = np.repeat(owner, R)
hits = np.bincount(owner, minlength=trees).reshape(runs, ions_per_run)
estimates = hits.mean(axis=1) / R ** (m - 1)
squares = (estimates / P - 1) ** 2
simulated = squares.mean()
simulated_error = squares.std() / np.sqrt(runs)
assert simulated_error < 0.06 * simulated
assert abs(simulated - tree_variance / ions_per_run) < 4 * simulated_error
split_cost = attempts / trees
assert abs(split_cost - m) < 0.1          # about five standard errors

plain_depth = rng.exponential(decay_nm, trees)
plain_cost_simulated = 1 + np.mean(np.searchsorted(levels_nm[1:m], plain_depth))
plain_cost = (1 - P) / (1 - p)
assert abs(plain_cost_simulated - plain_cost) < 0.006
plain_variance = (1 - P) / (N * P)
gain = plain_variance * plain_cost / (relative_variance * m)

# --- decay length 10% shorter than assumed ---------------------------------
p_short = np.exp(-spacing_nm / (0.9 * decay_nm))
mu = p_short * R
short_variance = (1 - p_short) / p_short * sum(mu ** (-k) for k in range(m))
assert close(short_variance, one_state([p_short] * m, {R: 1.0})[1])

# --- electronic energy loss, decay length proportional to energy -----------
energy_eV = 200e3
Z_ion, Z_host, ion_mass_u = 49, 14, 114.818
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
coulomb_eVnm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
lattice_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
atoms_per_nm3 = 8 / lattice_nm ** 3
speed = np.sqrt(2 * energy_eV * const.e / (ion_mass_u * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)
stopping_eV_nm = (atoms_per_nm3 * 8 * np.pi * coulomb_eVnm * bohr_nm
                  * Z_ion ** (7 / 6) * Z_host
                  / (Z_ion ** (2 / 3) + Z_host ** (2 / 3)) ** 1.5 * speed_ratio)
# Stopping proportional to speed gives E(x) = E(0) (1 - x / stop_nm)^2.
stop_nm = 2 * energy_eV / stopping_eV_nm
assert levels_nm[-1] < stop_nm


def crossing_with_loss(depths):
    """Crossing probabilities from numerical integration of the rate."""
    return np.array([np.exp(-quad(lambda x: 1 / (decay_nm * (1 - x / stop_nm) ** 2),
                                  a, b)[0])
                     for a, b in zip(depths[:-1], depths[1:])])


loss_cross = crossing_with_loss(levels_nm)
loss_reach = np.concatenate(([1.0], np.cumprod(loss_cross)))
loss_variance = sum((1 / loss_reach[k + 1] - 1 / loss_reach[k]) / R ** k for k in range(m))
assert close(loss_variance, one_state(loss_cross, {R: 1.0})[1])
moved_nm = levels_nm / (1 + levels_nm / stop_nm)
moved_variance = one_state(crossing_with_loss(moved_nm), {R: 1.0})[1]
assert close(moved_variance, tree_variance)
energy_left_keV = energy_eV * (1 - levels_nm[-1] / stop_nm) ** 2 / 1e3


# --- groups of ions whose decay length is inherited by the copies ----------
def grouped_ions(shares, decays):
    """Last-level depth, sum of c_k^2, and one-tree relative variance."""
    shares, decays = np.array(shares), np.array(decays)
    depths = [0.0]
    for k in range(1, m + 1):
        depths.append(brentq(lambda x: shares @ np.exp(-x / decays) * R ** k - 1,
                             0.0, 20 * decays.max(), xtol=1e-11))
    survive = np.exp(-np.array(depths)[:, None] / decays)
    spread = 0.0
    for k in range(1, m):
        weight = shares * survive[k]
        weight = weight / weight.sum()
        onward = survive[m] / survive[k]
        average = weight @ onward
        spread += weight @ (onward - average) ** 2 / average ** 2
    formula = (1 - p) / p * (m + spread)
    cross = survive[1:] / survive[:-1]
    exact = mean_and_relative_variance(
        hit_distribution(cross, np.eye(2), shares, {R: 1.0}))[1]
    assert close(formula, exact, 1e-7)    # limited by the level root search
    assert formula > tree_variance
    return depths[-1], spread, formula


even = grouped_ions([0.5, 0.5], [0.8 * decay_nm, 1.2 * decay_nm])
rare = grouped_ions([0.99, 0.01], [decay_nm, 2 * decay_nm])

# --- displaced atoms at low dose: all energy taken as damage energy --------
dose_cm2, threshold_eV, layer_nm = 1e12, 15.0, 100.0
displaced_per_ion = 0.8 * energy_eV / (2 * threshold_eV)
displaced_fraction = displaced_per_ion * dose_cm2 * 1e-14 / layer_nm / atoms_per_nm3


def percent(one_tree):
    return 100 * np.sqrt(one_tree / N)


print(f"Copies per crossing R: {R}; levels m: {m}; starting ions N: {N}")
print(f"Crossing probability p: {p:.2f}")
print(f"Decay length (rough input): {decay_nm:.0f} nm")
print(f"Level spacing: {spacing_nm:.2f} nm")
print(f"Depth of last level: {levels_nm[-1]:.1f} nm")
print(f"Chance P of reaching last level: {P:.4e}")
print(f"One-tree relative variance, formula: {tree_variance:.4f}")
print(f"One-tree relative variance, exact distribution: {example_exact:.4f}")
print(f"Relative variance for N ions: {relative_variance:.4e}")
print(f"Relative standard error for N ions: {percent(tree_variance):.2f} %")
print(f"Chance that one tree gives no hit: {empty_tree:.4f}")
print(f"Simulation: {runs} runs of {ions_per_run} ions")
print(f"Simulated relative variance per run: {simulated:.4f} +- {simulated_error:.4f}")
print(f"Formula for the same run size: {tree_variance / ions_per_run:.4f}")
print(f"Attempts per ion, splitting: simulated {split_cost:.3f}, formula {m}")
print(f"Attempts per ion, unsplit: simulated {plain_cost_simulated:.4f}, formula {plain_cost:.4f}")
print(f"Unsplit relative variance for N ions: {plain_variance:.4f}")
print(f"Unsplit relative standard error: {100 * np.sqrt(plain_variance):.1f} %")
print(f"Gain in variance times attempts: {gain:.1f}")
print(f"Rounding test: p = {p_round}, m = {m_round}, fractional part f = {fraction:.2f}")
print(f"Rounding test: base {round_base:.3f}, extra {round_extra:.3f}, exact {round_exact:.3f}")
print(f"Decay 10% shorter: p = {p_short:.4f}, mu = {mu:.4f}")
print(f"Decay 10% shorter: one-tree variance {short_variance:.2f}, error {percent(short_variance):.2f} %")
print(f"Ion energy (rough input): {energy_eV / 1e3:.0f} keV")
print(f"Electronic stopping at entry: {stopping_eV_nm:.0f} eV/nm")
print(f"Depth where electronic loss alone stops the ion: {stop_nm:.0f} nm")
print(f"Energy left at last level, electronic loss alone: {energy_left_keV:.0f} keV")
print(f"Energy loss, levels kept: first p {loss_cross[0]:.4f}, last p {loss_cross[-1]:.4f}")
print(f"Energy loss, levels kept: P = {loss_reach[-1]:.3e}")
print(f"Energy loss, levels kept: one-tree variance {loss_variance:.1f}, error {percent(loss_variance):.1f} %")
print(f"Energy loss, levels moved: last level at {moved_nm[-1]:.1f} nm")
print(f"Energy loss, levels moved: one-tree variance {moved_variance:.4f}")
print(f"Equal groups, decay {0.8 * decay_nm:.0f} and {1.2 * decay_nm:.0f} nm: last level {even[0]:.1f} nm")
print(f"Equal groups: sum of c_k^2 = {even[1]:.3f}")
print(f"Equal groups: one-tree variance {even[2]:.2f}, error {percent(even[2]):.2f} %")
print(f"Rare group, 1% with decay {2 * decay_nm:.0f} nm: last level {rare[0]:.1f} nm")
print(f"Rare group: sum of c_k^2 = {rare[1]:.2f}")
print(f"Rare group: one-tree variance {rare[2]:.1f}, error {percent(rare[2]):.2f} %")
print(f"Damage inputs (rough): dose {dose_cm2:.0e} cm^-2, threshold {threshold_eV:.0f} eV, layer {layer_nm:.0f} nm")
print(f"Displaced atoms per ion (estimate): {displaced_per_ion:.0f}")
print(f"Displaced-atom fraction (estimate): {100 * displaced_fraction:.2f} %")
print("verified")
```

Output:

```
Copies per crossing R: 4; levels m: 6; starting ions N: 10000
Crossing probability p: 0.25
Decay length (rough input): 40 nm
Level spacing: 55.45 nm
Depth of last level: 332.7 nm
Chance P of reaching last level: 2.4414e-04
One-tree relative variance, formula: 18.0000
One-tree relative variance, exact distribution: 18.0000
Relative variance for N ions: 1.8000e-03
Relative standard error for N ions: 4.24 %
Chance that one tree gives no hit: 0.9201
Simulation: 4000 runs of 100 ions
Simulated relative variance per run: 0.1831 +- 0.0047
Formula for the same run size: 0.1800
Attempts per ion, splitting: simulated 6.005, formula 6
Attempts per ion, unsplit: simulated 1.3332, formula 1.3330
Unsplit relative variance for N ions: 0.4095
Unsplit relative standard error: 64.0 %
Gain in variance times attempts: 50.5
Rounding test: p = 0.4, m = 4, fractional part f = 0.50
Rounding test: base 6.000, extra 0.300, exact 6.300
Decay 10% shorter: p = 0.2143, mu = 0.8572
Decay 10% shorter: one-tree variance 33.46, error 5.78 %
Ion energy (rough input): 200 keV
Electronic stopping at entry: 395 eV/nm
Depth where electronic loss alone stops the ion: 1012 nm
Energy left at last level, electronic loss alone: 90 keV
Energy loss, levels kept: first p 0.2307, last p 0.0581
Energy loss, levels kept: P = 4.146e-06
Energy loss, levels kept: one-tree variance 304.1, error 17.4 %
Energy loss, levels moved: last level at 250.4 nm
Energy loss, levels moved: one-tree variance 18.0000
Equal groups, decay 32 and 48 nm: last level 367.0 nm
Equal groups: sum of c_k^2 = 0.929
Equal groups: one-tree variance 20.79, error 4.56 %
Rare group, 1% with decay 80 nm: last level 357.6 nm
Rare group: sum of c_k^2 = 18.36
Rare group: one-tree variance 73.1, error 8.55 %
Damage inputs (rough): dose 1e+12 cm^-2, threshold 15 eV, layer 100 nm
Displaced atoms per ion (estimate): 5333
Displaced-atom fraction (estimate): 1.07 %
verified
```
